# Supply Energy for Writing a Ferroelectric Memory Cell: a numerical check

```python
# Result under test: a constant supply V that reverses a ferroelectric cell
# from -Pr to +Pr delivers 2*Pr*A*V for the reversal, plus C*V^2 for the
# ordinary dielectric charge of the film.
# Pr: remanence, A: plate area, V: supply voltage, C: linear capacitance,
# Vc: coercive voltage, R: series resistance, s: switchable polarization / Pr.
# Circuit units: V, ns, fC, fF, megaohm, microampere, fJ (mutually consistent).
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import epsilon_0, elementary_charge

# Given data
side = 50e-9            # m
Pr = 0.2                # C/m^2
V = 1.0                 # V

# Rough typical values for a hafnium zirconium oxide film and its wiring
thickness = 8e-9        # m
eps_r = 30.0
coercive_field = 1e8    # V/m
breakdown_field = 4e8   # V/m
leakage_density = 10.0  # A/m^2 at the supply voltage
heat_capacity = 3e6     # J/(m^3 K)
grain_size = 10e-9      # m
line_length = 50.0      # micrometre
line_cap_per_um = 0.2   # fF per micrometre

# Model parameters of the time-domain test
relax_time = 0.2        # ns
pulse = 40.0            # ns
R_small, R_large = 0.01, 1.0   # megaohm

area = side**2
charge = 2 * Pr * area * 1e15                     # fC
C = epsilon_0 * eps_r * area / thickness * 1e15   # fF
Vc = coercive_field * thickness                   # V
W_switch = charge * V                             # fJ
W_linear = C * V**2                               # fJ
W_total = W_switch + W_linear                     # fJ


def run_pulse(R, s_start):
    """Apply V, then 0 V; return supply energy, heats, final s and v."""
    remanent_charge = Pr * area * 1e15            # fC

    def rates(t, y, source):
        v, s = y[0], y[1]
        current = (source - v) / R
        ds = (1 - s) / relax_time * max(0.0, v / Vc - 1)
        switching_current = remanent_charge * ds
        dv = (current - switching_current) / C
        return [dv, ds, source * current, R * current**2,
                v * switching_current]

    y = np.array([0.0, s_start, 0.0, 0.0, 0.0])
    for source in (V, 0.0):
        sol = solve_ivp(rates, (0, pulse), y, args=(source,),
                        method="Radau", rtol=1e-8, atol=1e-11)
        assert sol.success
        y = sol.y[:, -1]
    v, s, supplied, heat_resistor, heat_film = y
    return supplied, heat_resistor, heat_film, s, v


results = {}
for R in (R_small, R_large):
    rev = run_pulse(R, -1.0)
    rep = run_pulse(R, 1.0)
    results[R] = (rev, rep)
    # complete reversal, and return to zero voltage
    assert abs(rev[3] - 1) < 1e-4 and abs(rev[4]) < 1e-4
    # supply energy of a reversing and of a repeated write
    assert abs(rev[0] / W_total - 1) < 1e-4
    assert abs(rep[0] / W_linear - 1) < 1e-4
    # the difference of the two pulses isolates the reversal energy
    assert abs((rev[0] - rep[0]) / W_switch - 1) < 1e-4
    # everything supplied has become heat
    assert abs((rev[1] + rev[2]) / rev[0] - 1) < 1e-4
    # the film's share lies between its two limits
    assert charge * Vc < rev[2] < charge * V

# a large resistance moves heat from the film to the resistor
assert results[R_large][0][2] < results[R_small][0][2]
# the headline figure is good to about ten per cent for this cell
assert abs(W_switch / results[R_small][0][0] - 1) < 0.10

# Scatter of the switched charge for equal grains with random polar axes,
# assuming that every grain switches fully. If each grain needs the coercive
# field along its own axis, about four fifths of them would not switch at
# this voltage, and the relative scatter would be much larger.
n_grains = round((side / grain_size)**2)
scatter = 1 / np.sqrt(3 * n_grains)
rng = np.random.default_rng(1)
axes = rng.normal(size=(20000, n_grains, 3))
projection = np.abs(axes[:, :, 2]) / np.linalg.norm(axes, axis=2)
cell_mean = projection.mean(axis=1)
sampled_scatter = cell_mean.std() / cell_mean.mean()
# sampling error of a standard deviation from 20000 cells is about 0.5 %
assert abs(sampled_scatter / scatter - 1) < 0.03

# Other neglected effects
field = V / thickness
line_cap = line_length * line_cap_per_um
W_line = line_cap * V**2
W_leak = leakage_density * area * V * pulse * 1e-9 * 1e15
heating = W_total * 1e-15 / (area * thickness * heat_capacity)
assert field < breakdown_field
assert W_line > W_total > W_linear > W_leak

print("INPUTS")
print(f"cell side: {side*1e9:.0f} nm")
print(f"remanence: {Pr:.1f} C/m^2 = {Pr*100:.0f} uC/cm^2")
print(f"supply voltage: {V:.1f} V")
print(f"film thickness (rough): {thickness*1e9:.0f} nm")
print(f"relative permittivity (rough): {eps_r:.0f}")
print(f"coercive field (rough): {coercive_field*1e-8:.1f} MV/cm")
print(f"coercive voltage: {Vc:.2f} V")
print("MAIN RESULT")
print(f"plate area: {area:.2e} m^2 = {area*1e18:.0f} nm^2")
print(f"switched charge 2 Pr A: {charge:.3f} fC")
print(f"electrons moved: {charge*1e-15/elementary_charge:.0f}")
print(f"reversal energy 2 Pr A V: {W_switch:.3f} fJ"
      f" = {W_switch*1e-15:.2e} J")
print("DIELECTRIC CORRECTION")
print(f"linear capacitance: {C:.4f} fF")
print(f"dielectric supply energy C V^2: {W_linear:.4f} fJ")
print(f"share of reversal energy: {100*W_linear/W_switch:.1f} %")
print(f"total cell supply energy: {W_total:.3f} fJ")
print("TIME-DOMAIN TEST")
print(f"pulse length: {pulse:.0f} ns")
print(f"model relaxation time: {relax_time:.1f} ns")
for R in (R_small, R_large):
    rev, rep = results[R]
    print(f"series resistance: {R*1000:.0f} kohm")
    print(f"  supply energy, reversing write: {rev[0]:.4f} fJ")
    print(f"  supply energy, repeated write: {rep[0]:.4f} fJ")
    print(f"  difference of the two: {rev[0]-rep[0]:.4f} fJ")
    print(f"  heat in resistor: {rev[1]:.4f} fJ")
    print(f"  heat in film: {rev[2]:.4f} fJ")
print(f"lower limit of film heat 2 Pr A Vc: {charge*Vc:.3f} fJ")
print("NEGLECTED EFFECTS")
print(f"line length: {line_length:.0f} um")
print(f"line capacitance per length (rough): {line_cap_per_um:.1f} fF/um")
print(f"line capacitance: {line_cap:.1f} fF")
print(f"line supply energy: {W_line:.1f} fJ")
print(f"grain size (rough): {grain_size*1e9:.0f} nm")
print(f"grains in the cell: {n_grains}")
print(f"full-switching charge scatter, formula: {100*scatter:.1f} %")
print(f"full-switching charge scatter, sampled: {100*sampled_scatter:.1f} %")
print(f"leakage density (rough): {leakage_density*1e-4:.0e} A/cm^2")
print(f"leakage energy in the pulse: {W_leak:.1e} fJ")
print(f"film field at full voltage: {field*1e-8:.2f} MV/cm")
print(f"breakdown field (rough): {breakdown_field*1e-8:.0f} MV/cm")
print(f"heat capacity (rough): {heat_capacity*1e-6:.0f} J/(cm^3 K)")
print(f"upper bound on film heating: {heating:.0f} K")
print("all good")
```

Output:

```
INPUTS
cell side: 50 nm
remanence: 0.2 C/m^2 = 20 uC/cm^2
supply voltage: 1.0 V
film thickness (rough): 8 nm
relative permittivity (rough): 30
coercive field (rough): 1.0 MV/cm
coercive voltage: 0.80 V
MAIN RESULT
plate area: 2.50e-15 m^2 = 2500 nm^2
switched charge 2 Pr A: 1.000 fC
electrons moved: 6242
reversal energy 2 Pr A V: 1.000 fJ = 1.00e-15 J
DIELECTRIC CORRECTION
linear capacitance: 0.0830 fF
dielectric supply energy C V^2: 0.0830 fJ
share of reversal energy: 8.3 %
total cell supply energy: 1.083 fJ
TIME-DOMAIN TEST
pulse length: 40 ns
model relaxation time: 0.2 ns
series resistance: 10 kohm
  supply energy, reversing write: 1.0830 fJ
  supply energy, repeated write: 0.0830 fJ
  difference of the two: 1.0000 fJ
  heat in resistor: 0.0891 fJ
  heat in film: 0.9939 fJ
series resistance: 1000 kohm
  supply energy, reversing write: 1.0830 fJ
  supply energy, repeated write: 0.0830 fJ
  difference of the two: 1.0000 fJ
  heat in resistor: 0.2202 fJ
  heat in film: 0.8629 fJ
lower limit of film heat 2 Pr A Vc: 0.800 fJ
NEGLECTED EFFECTS
line length: 50 um
line capacitance per length (rough): 0.2 fF/um
line capacitance: 10.0 fF
line supply energy: 10.0 fJ
grain size (rough): 10 nm
grains in the cell: 25
full-switching charge scatter, formula: 11.5 %
full-switching charge scatter, sampled: 11.6 %
leakage density (rough): 1e-03 A/cm^2
leakage energy in the pulse: 1.0e-06 fJ
film field at full voltage: 1.25 MV/cm
breakdown field (rough): 4 MV/cm
heat capacity (rough): 3 J/(cm^3 K)
upper bound on film heating: 18 K
all good
```
